# Quantized zero-energy Andreev reflection in one spin-resolved channel: verification in Python

```python
"""Result under test: one spin-resolved channel ending on a gapped superconductor
has Andreev probability R_he = 0 or 1 at E = 0, hence G = 0 or 2 e^2/h.
R_ee: electron reflected as electron; R_he: electron reflected as hole.
r: flux-normalized reflection matrix in the (electron, hole) basis.
mu: chemical potential, VZ: Zeeman energy, DELTA: induced pairing,
ALPHA: Rashba strength, gamma: resonance half width, delta: end-mode splitting.
Energies are in meV, lengths in nm, temperatures in K, conductances in e^2/h.
The reflection matrix is found by matching waves on a lattice, not from the theorem.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import schur, eigvalsh

s0 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])

# ---------- PbTe valleys in a rectangular hard-wall wire ----------
HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e18   # meV nm^2
M_LONG, M_TRANS = 0.24, 0.024       # rough PbTe masses, units of m_e
WIDTH_Y, WIDTH_Z = 40.0, 20.0
BAND_GAP = 190.0                    # rough low-temperature PbTe gap
axes = np.array([[1, 1, 1], [1, -1, 0], [1, 1, -2]], dtype=float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
valleys = np.array([[1, 1, -1], [1, -1, 1], [-1, 1, 1], [1, 1, 1]]) / np.sqrt(3)


def inverse_mass(valley):
    n = axes @ valley
    nn = np.outer(n, n)
    return (np.eye(3) - nn) / M_TRANS + nn / M_LONG


def momentum_matrix(width, size):
    k = np.zeros((size, size), dtype=complex)
    for m in range(1, size + 1):
        for n in range(1, size + 1):
            if (m + n) % 2:
                k[m - 1, n - 1] = -4j * m * n / (width * (m * m - n * n))
    return k


def valley_energy(valley, size, kx=0.0):
    w = inverse_mass(valley)
    ky, kz = momentum_matrix(WIDTH_Y, size), momentum_matrix(WIDTH_Z, size)
    level = np.arange(1, size + 1) * np.pi
    one = np.eye(size)
    h = w[0, 0] * kx**2 * np.eye(size**2, dtype=complex)
    h += w[1, 1] * np.kron(np.diag((level / WIDTH_Y)**2), one)
    h += w[2, 2] * np.kron(one, np.diag((level / WIDTH_Z)**2))
    h += 2 * w[1, 2] * np.kron(ky, kz)
    h += 2 * kx * (w[0, 1] * np.kron(ky, one) + w[0, 2] * np.kron(one, kz))
    return HB * eigvalsh(h, subset_by_index=[0, 0])[0]


levels_small = np.array([valley_energy(v, 10) for v in valleys])
levels = np.array([valley_energy(v, 16) for v in valleys])
lowest = int(np.argmin(levels))
valley_split = np.sort(levels)[1] - np.sort(levels)[0]
split_small = np.sort(levels_small)[1] - np.sort(levels_small)[0]
n_wire = axes[0] @ valleys[lowest]
MASS = M_TRANS + (M_LONG - M_TRANS) * n_wire**2
k_probe = 0.01
mass_numeric = HB * k_probe**2 / (
    valley_energy(valleys[lowest], 16, k_probe) - levels[lowest])
assert abs(mass_numeric / MASS - 1) < 0.01
assert valley_split > 5 and abs(valley_split - split_small) < 0.5

# ---------- wire parameters ----------
KIN = HB / MASS
ALPHA, G_FACTOR, FIELD, DELTA = 50.0, 20.0, 1.0, 0.30
MU_B = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
VZ = 0.5 * G_FACTOR * MU_B * FIELD
BARRIER, BARRIER_LENGTH = 10.0, 10.0
MESH = 5.0
MU_TOPO, MU_TRIV = 0.0, 1.0
KB = const.k / const.e * 1e3


def hopping(a):
    te = -KIN / a**2 * s0 - 1j * ALPHA / (2 * a) * sy
    zero = np.zeros((2, 2))
    return te, np.block([[te, zero], [zero, -te.conj()]])


def site(mu, pair=0.0, field=(VZ, 0.0, 0.0), a=MESH):
    he = (2 * KIN / a**2 - mu) * s0
    he = he + field[0] * sx + field[1] * sy + field[2] * sz
    d = pair * 1j * sy
    return np.block([[he, d], [d.conj().T, -he.conj()]])


def transfer(h, t, energy):
    n = len(h)
    ti = np.linalg.inv(t)
    return np.block([[-ti @ (h - energy * np.eye(n)), -ti @ t.conj().T],
                     [np.eye(n), np.zeros((n, n))]])


def electron_modes(energy, mu, a):
    te = hopping(a)[0]
    lam, vec = np.linalg.eig(transfer(site(mu, a=a)[:2, :2], te, energy))
    incoming, outgoing, evanescent = [], [], []
    for z, u in zip(lam, vec[2:].T):
        if abs(abs(z) - 1) < 1e-7:
            velocity = -2 * np.imag(u.conj() @ te @ u * z)
            mode = (z, u / np.sqrt(abs(velocity)))
            (incoming if velocity > 0 else outgoing).append(mode)
        elif abs(z) > 1:
            evanescent.append((z, u / np.linalg.norm(u)))
    return incoming, outgoing, evanescent


def scatter(energy, middle, right=None, mu_lead=0.0, eta=0.0, a=MESH):
    """Reflection matrix and charge current of the first incident electron.
    right is the cell of a semi-infinite superconductor; None is a hard wall."""
    te, t = hopping(a)
    td = t.conj().T
    e_modes = electron_modes(energy, mu_lead, a)
    h_modes = electron_modes(-energy, mu_lead, a)
    pad = np.zeros(2)

    def electrons(group):
        return [(z, np.concatenate([u, pad])) for z, u in e_modes[group]]

    def holes(group):
        return [(z.conj(), np.concatenate([pad, u.conj()]))
                for z, u in h_modes[group]]

    inc = electrons(0) + holes(0)
    out = electrons(1) + holes(1) + electrons(2) + holes(2)
    assert len(out) == 4
    zi, ui = np.array([m[0] for m in inc]), np.array([m[1] for m in inc]).T
    zo, uo = np.array([m[0] for m in out]), np.array([m[1] for m in out]).T
    lead = site(mu_lead, a=a) - energy * np.eye(4)
    n = len(middle)
    size = 4 * (n + 1) + (4 if right is not None else 0)
    mat = np.zeros((size, size), dtype=complex)
    rhs = np.zeros((size, len(inc)), dtype=complex)
    mat[:4, :4] = td @ (uo / zo) + lead @ uo
    mat[:4, 4:8] = t
    mat[4:8, :4] = td @ uo
    rhs[:4] = -(td @ (ui / zi) + lead @ ui)
    rhs[4:8] = -td @ ui
    for i, cell in enumerate(middle, start=1):
        s = 4 * i
        mat[s:s + 4, s:s + 4] = cell - energy * np.eye(4)
        if i > 1:
            mat[s:s + 4, s - 4:s] = td
        if i < n:
            mat[s:s + 4, s + 4:s + 8] = t
    if right is not None:
        es = energy + 1j * eta
        _, basis, count = schur(transfer(right, t, es), output="complex",
                                sort="iuc")
        assert count == 4, "superconductor has no gap at this energy"
        following, first = basis[:4, :4], basis[4:, :4]
        s = 4 * (n + 1)
        mat[s - 4:s, s:] = t @ first
        mat[s:, s - 4:s] = td
        mat[s:, s:] = (right - es * np.eye(4)) @ first + t @ following
    sol = np.linalg.solve(mat, rhs)
    left, nxt = (ui + uo @ sol[:4])[:, 0], sol[4:8, 0]
    j_e = -2 * np.imag(left[:2].conj() @ te @ nxt[:2])
    j_h = -2 * np.imag(left[2:].conj() @ (-te.conj()) @ nxt[2:])
    return sol[:len(inc)], j_e - j_h


def probabilities(r):
    m = len(r) // 2
    return np.sum(abs(r[:m, :m])**2), np.sum(abs(r[m:, :m])**2)


def barrier(a=MESH):
    return [site(-BARRIER, a=a)] * int(round(BARRIER_LENGTH / a))


def superconductor(mu, a=MESH):
    return site(mu, DELTA, a=a)


def andreev(energy, mu, a=MESH):
    return probabilities(scatter(energy, barrier(a), superconductor(mu, a),
                                 a=a)[0])[1]


def bulk_gap(mu):
    t = hopping(MESH)[1]
    k = np.linspace(0, np.pi / MESH, 6001)
    phase = np.exp(1j * k * MESH)[:, None, None]
    h = superconductor(mu) + t * phase + t.conj().T * phase.conj()
    return np.min(abs(np.linalg.eigvalsh(h)))


# ---------- quantization with generic junctions ----------
rng = np.random.default_rng(7)


def random_junction():
    return [site(rng.uniform(-5, 5),
                 rng.uniform(0, 1) * np.exp(2j * np.pi * rng.uniform()),
                 rng.uniform(-2, 2, 3)) for _ in range(10)]


junctions = [random_junction() for _ in range(20)]
worst = 0.0
for junction in junctions:
    for mu, expected in ((MU_TOPO, 1.0), (MU_TRIV, 0.0)):
        r, _ = scatter(0.0, junction, superconductor(mu))
        assert r.shape == (2, 2)
        assert np.allclose(r.conj().T @ r, np.eye(2), atol=1e-6)
        worst = max(worst, abs(probabilities(r)[1] - expected))
assert worst < 1e-6

# particle-hole relation and charge current away from zero energy
E_TEST = 0.02
r_plus, current = scatter(E_TEST, junctions[0], superconductor(MU_TOPO))
r_minus, _ = scatter(-E_TEST, junctions[0], superconductor(MU_TOPO))
assert np.allclose(r_plus, sx @ r_minus.conj() @ sx, atol=1e-7)
ree, rhe = probabilities(r_plus)
assert abs(current - (1 - ree + rhe)) < 1e-7

# two open channels: the probability sum need not be an integer
two_channel = []
for junction in junctions:
    r, _ = scatter(0.0, junction, superconductor(MU_TRIV), mu_lead=3.0)
    assert r.shape == (4, 4) and abs(np.linalg.det(r) - 1) < 1e-6
    a_block, b_block = r[:2, :2], r[2:, :2]
    product = a_block.T @ b_block
    assert np.allclose(product, -product.T, atol=1e-7)
    two_channel.append(probabilities(r)[1])
two_channel = np.array(two_channel)
assert np.max(abs(two_channel - np.round(two_channel))) > 0.05

# the switch follows the closing of the bulk gap
mu_critical = np.sqrt(VZ**2 - DELTA**2)
for mu in (-1.0, -0.6, -0.4, 0.0, 0.4, 0.6, 1.0):
    assert abs(andreev(0.0, mu) - float(VZ**2 > DELTA**2 + mu**2)) < 1e-6
gap_topo, gap_triv = bulk_gap(MU_TOPO), bulk_gap(MU_TRIV)
gap_critical = bulk_gap(mu_critical)
assert gap_critical < 1e-8 and min(gap_topo, gap_triv) > 0.05

# ---------- resonance, mesh and neglected effects ----------
def half_width(a):
    energy = 0.004
    p = andreev(energy, MU_TOPO, a)
    return energy * np.sqrt(p / (1 - p))


gamma, gamma_fine = half_width(MESH), half_width(MESH / 2)
mesh_shift = gamma_fine / gamma - 1
assert abs(mesh_shift) < 0.15
for ratio in (0.5, 1.0, 2.0):
    assert abs(andreev(ratio * gamma, MU_TOPO) - 1 / (1 + ratio**2)) < 0.03


def thermal_conductance(temperature):
    x, weight = np.polynomial.legendre.leggauss(40)
    f = (x + 1) / 2
    total = 0.0
    for energy, w in zip(KB * temperature * np.log(1 / f - 1), weight / 2):
        p_ee, p_he = probabilities(
            scatter(energy, barrier(), superconductor(MU_TOPO))[0])
        total += w * (1 - p_ee + p_he)
    return total


g_cold, g_warm = thermal_conductance(0.02), thermal_conductance(0.10)
assert g_warm < g_cold < 2

ETA = 0.001
p_ee, p_he = probabilities(
    scatter(0.0, barrier(), superconductor(MU_TOPO), eta=ETA)[0])
g_loss = 1 - p_ee + p_he
g_loss_formula = 2 * gamma / (gamma + ETA)
assert abs(g_loss - g_loss_formula) < 0.02


def finite_wire(length):
    return barrier() + [superconductor(MU_TOPO)] * int(round(length / MESH))


def splitting(length):
    cells = finite_wire(length)
    t = hopping(MESH)[1]
    n = len(cells)
    h = np.kron(np.eye(n, k=1), t.real)
    h = h + h.T
    for i, cell in enumerate(cells):
        h[4 * i:4 * i + 4, 4 * i:4 * i + 4] = cell.real
    return eigvalsh(h, subset_by_index=[2 * n, 2 * n])[0]


short_lengths = np.arange(600, 761, 20)
short_splits = np.array([splitting(x) for x in short_lengths])
pick = int(np.argmax(short_splits))
short_length, delta = short_lengths[pick], short_splits[pick]
long_lengths = np.arange(1400, 1561, 20)
long_splits = np.array([splitting(x) for x in long_lengths])
pick_long = int(np.argmax(long_splits))
long_length, delta_long = long_lengths[pick_long], long_splits[pick_long]
lam = np.linalg.eigvals(transfer(superconductor(MU_TOPO), hopping(MESH)[1], 0.0))
decay_length = -MESH / np.log(np.max(abs(lam[abs(lam) < 1])))
decay_ratio = np.log(delta / delta_long) * decay_length / (long_length - short_length)
assert 0.75 < decay_ratio < 1.25
finite_zero = probabilities(scatter(0.0, finite_wire(short_length))[0])[1]
assert finite_zero < 1e-6
finite_rows = []
for ratio in (0.25, 1.0, 3.0):
    energy = ratio * delta
    numeric = probabilities(scatter(energy, finite_wire(short_length))[0])[1]
    formula = (gamma * energy)**2 / ((energy**2 - delta**2)**2 + (gamma * energy)**2)
    assert abs(numeric - formula) < 0.1
    finite_rows.append((energy, numeric, formula))


def dip_half_width(split):
    return (np.sqrt(gamma**2 + 4 * split**2) - gamma) / 2


z_squared = WIDTH_Z**2 * (1 / 12 - 1 / (2 * np.pi**2))
inverse_length4 = (const.e * FIELD / const.hbar * 1e-18)**2
diamagnetic = HB * inverse_mass(valleys[lowest])[1, 1] * z_squared * inverse_length4
quantum = const.e**2 / const.h * 1e6
r_topo, r_triv = andreev(0.0, MU_TOPO), andreev(0.0, MU_TRIV)

# ---------- printed numbers ----------
print(f"PbTe masses, rough: long {M_LONG}, trans {M_TRANS} m_e")
print(f"Wire width {WIDTH_Y:.0f} nm, thickness {WIDTH_Z:.0f} nm")
print(f"Lowest valley confinement energy: {levels[lowest]:.2f} meV")
print(f"Separation to next valley: {valley_split:.2f} meV")
print(f"Basis shift of separation, 10 to 16: {valley_split-split_small:.4f} meV")
print(f"Mass along wire: {MASS:.4f} m_e; from dispersion {mass_numeric:.4f} m_e")
print(f"Rashba strength, rough: {ALPHA:.1f} meV nm")
print(f"g factor, rough: {G_FACTOR:.1f}; field {FIELD:.1f} T")
print(f"Zeeman energy VZ: {VZ:.4f} meV; pairing {DELTA:.3f} meV")
print(f"Barrier: {BARRIER:.1f} meV high, {BARRIER_LENGTH:.1f} nm long")
print(f"Mesh: {MESH:.1f} nm; lead chemical potential 0 meV")
print(f"Critical chemical potential: {mu_critical:.4f} meV")
print(f"Bulk gap at mu={MU_TOPO:.1f} meV: {gap_topo:.4f} meV")
print(f"Bulk gap at mu={MU_TRIV:.1f} meV: {gap_triv:.4f} meV")
print(f"Bulk gap at critical mu: {gap_critical:.1e} meV")
print(f"R_he(0) at mu={MU_TOPO:.1f} meV: {r_topo:.8f}")
print(f"R_he(0) at mu={MU_TRIV:.1f} meV: {r_triv:.8f}")
print(f"G at mu={MU_TOPO:.1f} meV: {2*r_topo:.6f} e^2/h = {2*r_topo*quantum:.3f} uS")
print(f"G at mu={MU_TRIV:.1f} meV: {2*r_triv:.6f} e^2/h = {2*r_triv*quantum:.3f} uS")
print(f"Random junctions: {len(junctions)}; worst error in R_he(0): {worst:.1e}")
print(f"One junction at E={E_TEST:.3f} meV: R_ee={ree:.5f}, R_he={rhe:.5f}")
print(f"Its charge current per incident electron: {current:.5f} e")
print(f"Two-channel sum of R_he, min: {two_channel.min():.4f}")
print(f"Two-channel sum of R_he, max: {two_channel.max():.4f}")
print(f"Resonance half width gamma: {gamma:.5f} meV")
print(f"Gamma shift on halving mesh: {100*mesh_shift:.2f} percent")
print(f"R_he at E=gamma: {andreev(gamma, MU_TOPO):.4f}")
print(f"Thermal energy at 0.02 K: {KB*0.02:.5f} meV")
print(f"G at 0.02 K: {g_cold:.4f} e^2/h")
print(f"G at 0.10 K: {g_warm:.4f} e^2/h")
print(f"G with loss eta={ETA:.4f} meV: {g_loss:.4f} e^2/h")
print(f"Loss formula: {g_loss_formula:.4f} e^2/h")
print(f"End-mode decay length: {decay_length:.1f} nm")
print(f"Splitting delta at {short_length} nm: {delta:.6f} meV")
print(f"Splitting delta at {long_length} nm: {delta_long:.3e} meV")
print(f"Splitting decay exponent, found/expected: {decay_ratio:.3f}")
print(f"Finite wire, {short_length} nm: R_he(0)={finite_zero:.1e}")
for energy, numeric, formula in finite_rows:
    print(f"  E={energy:.5f} meV: R_he={numeric:.4f}, formula {formula:.4f}")
print(f"Two-mode estimate of dip half width at {short_length} nm: {dip_half_width(delta):.3e} meV")
print(f"Two-mode estimate of dip half width at {long_length} nm: {dip_half_width(delta_long):.3e} meV")
print(f"First-order diamagnetic shift: {diamagnetic:.4f} meV")
print(f"PbTe band gap, rough: {BAND_GAP:.0f} meV")
print(f"Confinement energy / band gap: {levels[lowest]/BAND_GAP:.3f}")
print("PASS")
```

Printed output:

```
PbTe masses, rough: long 0.24, trans 0.024 m_e
Wire width 40 nm, thickness 20 nm
Lowest valley confinement energy: 17.63 meV
Separation to next valley: 16.45 meV
Basis shift of separation, 10 to 16: -0.0075 meV
Mass along wire: 0.0480 m_e; from dispersion 0.0480 m_e
Rashba strength, rough: 50.0 meV nm
g factor, rough: 20.0; field 1.0 T
Zeeman energy VZ: 0.5788 meV; pairing 0.300 meV
Barrier: 10.0 meV high, 10.0 nm long
Mesh: 5.0 nm; lead chemical potential 0 meV
Critical chemical potential: 0.4950 meV
Bulk gap at mu=0.0 meV: 0.2788 meV
Bulk gap at mu=1.0 meV: 0.2245 meV
Bulk gap at critical mu: 7.3e-16 meV
R_he(0) at mu=0.0 meV: 1.00000000
R_he(0) at mu=1.0 meV: 0.00000000
G at mu=0.0 meV: 2.000000 e^2/h = 77.481 uS
G at mu=1.0 meV: 0.000000 e^2/h = 0.000 uS
Random junctions: 20; worst error in R_he(0): 5.5e-13
One junction at E=0.020 meV: R_ee=0.98471, R_he=0.01529
Its charge current per incident electron: 0.03058 e
Two-channel sum of R_he, min: 0.0140
Two-channel sum of R_he, max: 1.9609
Resonance half width gamma: 0.01853 meV
Gamma shift on halving mesh: -10.55 percent
R_he at E=gamma: 0.4988
Thermal energy at 0.02 K: 0.00172 meV
G at 0.02 K: 1.9487 e^2/h
G at 0.10 K: 1.4535 e^2/h
G with loss eta=0.0010 meV: 1.8994 e^2/h
Loss formula: 1.8976 e^2/h
End-mode decay length: 179.9 nm
Splitting delta at 620 nm: 0.017491 meV
Splitting delta at 1400 nm: 2.137e-04 meV
Splitting decay exponent, found/expected: 1.016
Finite wire, 620 nm: R_he(0)=2.2e-27
  E=0.00437 meV: R_he=0.0833, formula 0.0739
  E=0.01749 meV: R_he=0.9945, formula 1.0000
  E=0.05247 meV: R_he=0.1327, formula 0.1364
Two-mode estimate of dip half width at 620 nm: 1.053e-02 meV
Two-mode estimate of dip half width at 1400 nm: 2.464e-06 meV
First-order diamagnetic shift: 0.0479 meV
PbTe band gap, rough: 190 meV
Confinement energy / band gap: 0.093
PASS
```
